# Equilibrium Share of the Lowest of Three Precursor Conformers: a numerical check

```python
# Result under test: conformers with relative molar free energies G_i at
# temperature T have equilibrium fractions p_i = exp(-G_i/RT) / q, where
# q = sum_j exp(-G_j/RT). For G = 0, 2, 4 kJ/mol and T = 400 K the lowest
# conformer A holds about 54 percent.
# Symbols: R gas constant, x_i trial mole fractions, r = exp(-2/RT),
# delta = common shift of the free energies of B and C.
# Energies are in kJ/mol throughout.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize

temperature = 400.0
RT = const.R * temperature / 1000.0
free_energy = np.array([0.0, 2.0, 4.0])
names = ["A", "B", "C"]


def mixture_free_energy(x, g):
    """Molar free energy of an ideal mixture with mole fractions x."""
    return float(np.sum(x * (g + RT * np.log(x))))


def minimized_fractions(g):
    """Equilibrium fractions by direct search, without Boltzmann factors."""
    g = np.asarray(g, dtype=float)

    def objective(upper):
        x = np.concatenate(([1.0 - np.sum(upper)], upper))
        if np.any(x <= 0.0):
            return 1.0e6
        return mixture_free_energy(x, g)

    start = np.full(len(g) - 1, 1.0 / len(g))
    found = minimize(objective, start, method="Nelder-Mead",
                     options={"xatol": 1e-9, "fatol": 1e-14,
                              "maxiter": 5000, "maxfev": 10000})
    assert found.success
    return np.concatenate(([1.0 - np.sum(found.x)], found.x))


def boltzmann_fractions(g):
    weights = np.exp(-np.asarray(g) / RT)
    return weights / weights.sum()


# Main result: formula against direct minimization.
# The search resolves a flat minimum to about 1e-8, hence tolerance 1e-6.
weights = np.exp(-free_energy / RT)
q = weights.sum()
populations = boltzmann_fractions(free_energy)
searched = minimized_fractions(free_energy)
assert np.allclose(populations, searched, atol=1e-6, rtol=0)
assert round(100 * searched[0]) == 54
r = np.exp(-2.0 / RT)
assert abs((1 - r) / (1 - r**3) - searched[0]) < 1e-6

# Excess free energy of any other composition is a relative entropy.
g_minimum = -RT * np.log(q)
assert abs(mixture_free_energy(searched, free_energy) - g_minimum) < 1e-9
rng = np.random.default_rng(7)
for x in rng.dirichlet(np.ones(3), size=200):
    excess = mixture_free_energy(x, free_energy) - g_minimum
    relative_entropy = RT * np.sum(x * np.log(x / populations))
    assert abs(excess - relative_entropy) < 1e-10
    assert excess > 0.0

# One soft harmonic mode per conformer: explicit sum over quantum levels.
wavenumber = np.array([120.0, 60.0, 30.0])
quantum = const.h * const.c * 100 * wavenumber * const.N_A / 1000.0
f_vib = quantum / 2 + RT * np.log(1 - np.exp(-quantum / RT))
well_bottom = free_energy - (f_vib - f_vib[0])
n = np.arange(3000)
level_sums = np.array([np.sum(np.exp(-(e + eps * (n + 0.5)) / RT))
                       for e, eps in zip(well_bottom, quantum)])
level_populations = level_sums / level_sums.sum()
assert np.allclose(level_populations, searched, atol=1e-6, rtol=0)
energy_only = boltzmann_fractions(well_bottom)
assert energy_only[0] - level_populations[0] > 0.1

# Mirror-image pair: B counted as two separate species of 2 kJ/mol each.
four_species = minimized_fractions([0.0, 2.0, 2.0, 4.0])
share_pair = 1.0 / (1 + 2 * r + r**2)
assert abs(share_pair - four_species[0]) < 1e-6
lowered = boltzmann_fractions([0.0, 2.0 - RT * np.log(2), 4.0])
assert abs(lowered[0] - four_species[0]) < 1e-6
assert four_species[0] < searched[0]

# Sensitivity to a common shift of B and C; the finite-difference error
# and the search noise are both of order 1e-6.
shift_pattern = np.array([0.0, 1.0, 1.0])
step = 0.05
slope = populations[0] * (1 - populations[0]) / RT
numeric_slope = (minimized_fractions(free_energy + step * shift_pattern)[0]
                 - minimized_fractions(free_energy - step * shift_pattern)[0]
                 ) / (2 * step)
assert abs(slope - numeric_slope) < 2e-5
shifted_share = {}
for delta in (-1.0, 1.0):
    g = free_energy + delta * shift_pattern
    shifted_share[delta] = boltzmann_fractions(g)[0]
    assert abs(shifted_share[delta] - minimized_fractions(g)[0]) < 1e-6

print(f"Temperature: {temperature:.0f} K")
print(f"Gas constant R: {const.R:.5f} J/(mol K)")
print(f"RT: {RT:.4f} kJ/mol")
for name, g, w in zip(names, free_energy, weights):
    print(f"{name}: free energy {g:.0f} kJ/mol, weight {w:.4f}")
print(f"Sum of weights q: {q:.4f}")
for name, p, s in zip(names, populations, searched):
    print(f"{name}: population {100*p:.2f} %, by minimization {100*s:.2f} %")
print(f"Mixture free energy relative to pure A: {g_minimum:.3f} kJ/mol")
print("Soft-mode model:")
for i, name in enumerate(names):
    print(f"{name}: mode {wavenumber[i]:.0f} cm^-1, "
          f"quantum {quantum[i]:.4f} kJ/mol")
    print(f"{name}: F_vib {f_vib[i]:.3f} kJ/mol, "
          f"well bottom {well_bottom[i]:.3f} kJ/mol")
    print(f"{name}: population from level sum "
          f"{100*level_populations[i]:.2f} %, "
          f"from well bottoms only {100*energy_only[i]:.2f} %")
print(f"RT ln 2: {RT*np.log(2):.3f} kJ/mol")
print(f"Share of A if B is a mirror pair: {100*share_pair:.2f} %")
print(f"Slope of A share: {100*slope:.2f} percentage points per kJ/mol")
for delta, share in shifted_share.items():
    print(f"Share of A, B and C shifted by {delta:+.0f} kJ/mol: "
          f"{100*share:.2f} %")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature: 400 K
Gas constant R: 8.31446 J/(mol K)
RT: 3.3258 kJ/mol
A: free energy 0 kJ/mol, weight 1.0000
B: free energy 2 kJ/mol, weight 0.5481
C: free energy 4 kJ/mol, weight 0.3004
Sum of weights q: 1.8484
A: population 54.10 %, by minimization 54.10 %
B: population 29.65 %, by minimization 29.65 %
C: population 16.25 %, by minimization 16.25 %
Mixture free energy relative to pure A: -2.043 kJ/mol
Soft-mode model:
A: mode 120 cm^-1, quantum 1.4355 kJ/mol
A: F_vib -2.768 kJ/mol, well bottom 0.000 kJ/mol
A: population from level sum 54.10 %, from well bottoms only 74.24 %
B: mode 60 cm^-1, quantum 0.7178 kJ/mol
B: F_vib -5.093 kJ/mol, well bottom 4.325 kJ/mol
B: population from level sum 29.65 %, from well bottoms only 20.23 %
C: mode 30 cm^-1, quantum 0.3589 kJ/mol
C: F_vib -7.403 kJ/mol, well bottom 8.635 kJ/mol
C: population from level sum 16.25 %, from well bottoms only 5.53 %
RT ln 2: 2.305 kJ/mol
Share of A if B is a mirror pair: 41.73 %
Slope of A share: 7.47 percentage points per kJ/mol
Share of A, B and C shifted by -1 kJ/mol: 46.60 %
Share of A, B and C shifted by +1 kJ/mol: 61.42 %
ALL CHECKS PASSED
```
